Brown-Cook polishing rate from Hertz contact of abrasive spheres

## The groove made by one sphere

Press one rigid sphere of radius R lightly into a flat elastic surface, and slide it sideways. Let the load be F, the depth of the dent δ and the radius of the contact a. The sphere is nearly a parabola close to its lowest point, so a² is of order Rδ. The strain under the contact is of order δ/a, the stress is of order Eδ/a, where E is Young's modulus, and the load is this stress times the contact area:

F ~ (Eδ/a) a² = E a δ.

The cross-section of the dent, seen along the direction of sliding, is of order its width times its depth, aδ. The same product stands in the load. The section is therefore of order F/E, and the radius of the sphere has dropped out. A larger sphere under the same load makes a wider and shallower dent: doubling R multiplies a by 2^(1/3) and divides δ by 2^(1/3), leaving aδ unchanged.

If a sliding sphere removes a groove of this section, the volume it removes is of order F/E times the distance slid. Many spheres that share a pressure P then remove a thickness per unit time of order PV/E, where V is the sliding speed. What this estimate lacks is the number in front, the role of Poisson's ratio and the effect of the particle's own elasticity. The last two follow from the contact problem, for which the assumptions must first be fixed. The number in front also needs a rule for what the sphere removes.

The polished body is isotropic and linearly elastic, and so large compared with the contact that it may be treated as a half-space. The particle is smooth and spherical, and its contact radius is much smaller than R, so near the contact it too responds like a half-space. There is no friction and no adhesion in the calculation of the shape. Displacement is counted positive into the body on which the pressure acts, and pressure is positive in compression. The surface has Young's modulus E and Poisson's ratio ν. The combination that will appear is its plane-strain modulus,

E₁ = E/(1 − ν²).

The particle has a corresponding modulus E₂, and the reduced modulus E* is defined by

1/E* = 1/E₁ + 1/E₂.

A rigid particle is the limit E₂ → ∞, for which E* = E₁.

The first ingredient is the response of the surface to a point force F at the origin, directed along z into the body z > 0. Let r be the distance from the z axis, ρ = √(r² + z²), and G = E/[2(1 + ν)] the shear modulus. Define two functions,

φ = 1/ρ,  ψ = ln(ρ + z).

Away from the origin φ is harmonic, meaning ∇²φ = 0. The function ψ is harmonic too. Its derivatives are

∂ψ/∂z = (z/ρ + 1)/(ρ + z) = 1/ρ = φ,

∂ψ/∂r = r/[ρ(ρ + z)].

Since r² = (ρ − z)(ρ + z), the second gives r ∂ψ/∂r = 1 − z/ρ. The in-plane part of the Laplacian is therefore (1/r) ∂(1 − z/ρ)/∂r = z/ρ³, while ∂²ψ/∂z² = ∂φ/∂z = −z/ρ³. The two cancel.

The Boussinesq displacement field can now be written as

u = c [ −z∇φ − (1 − 2ν)∇ψ + (3 − 4ν)φ e_z ],  c = F/(4πG),

where e_z is the unit vector along z. Equilibrium without body forces requires

(1 − 2ν)∇²u + ∇(∇·u) = 0.

To verify it, take the divergence first. The first term gives −∂φ/∂z because φ is harmonic, the second gives zero because ψ is harmonic, and the third gives (3 − 4ν)∂φ/∂z. Thus

∇·u = 2(1 − 2ν) c ∂φ/∂z.

For the Laplacian, ∇²(z∇φ) = 2∂(∇φ)/∂z, and the other two terms vanish. Hence

∇²u = −2c ∇(∂φ/∂z).

Multiplied by (1 − 2ν), this cancels the gradient of the divergence, so equilibrium holds.

The boundary conditions need the stresses. The normal stress is

σ_zz = [2Gν/(1 − 2ν)] ∇·u + 2G ∂u_z/∂z.

The z component of the field is u_z = c[−z ∂φ/∂z + 2(1 − ν)φ], and its derivative is

∂u_z/∂z = c[(1 − 2ν) ∂φ/∂z − z ∂²φ/∂z²].

Insertion gives

σ_zz = 2Gc[2ν ∂φ/∂z + (1 − 2ν) ∂φ/∂z − z ∂²φ/∂z²]
 = 2Gc[∂φ/∂z − z ∂²φ/∂z²].

With ∂φ/∂z = −z/ρ³ and ∂²φ/∂z² = −1/ρ³ + 3z²/ρ⁵, this becomes

σ_zz = −6Gc z³/ρ⁵ = −3F z³/(2πρ⁵).

It vanishes on the surface away from the origin. The shear stress is

σ_xz = G(∂u_x/∂z + ∂u_z/∂x).

The two derivatives are

∂u_x/∂z = c[−∂φ/∂x − z ∂²φ/∂x∂z − (1 − 2ν) ∂φ/∂x],

∂u_z/∂x = c[−z ∂²φ/∂x∂z + 2(1 − ν) ∂φ/∂x].

The coefficients of ∂φ/∂x add to −1 − 1 + 2ν + 2 − 2ν = 0. What remains is σ_xz = −2Gc z ∂²φ/∂x∂z, which also vanishes at z = 0. By symmetry so does σ_yz. Finally, the force carried through a plane at depth z is found from

∫₀^∞ 2πr σ_zz dr = −3F z³ ∫₀^∞ r dr/(r² + z²)^(5/2) = −3F z³ · 1/(3z³) = −F.

The minus sign denotes compression, and the magnitude is the applied force. The field therefore describes a normal point load on an otherwise free surface. On that surface u_z = 2(1 − ν)c/r, and inserting c and G gives

u_z = F(1 − ν)/(2πGr) = F(1 − ν²)/(πEr) = F/(πE₁r).

The equations are linear, so a distributed pressure produces a sum of such displacements. Consider the Hertz pressure

p(r) = p₀ √(1 − r²/a²) for r < a, and zero outside.

Its displacement at a point a distance r from the centre is best summed along straight lines through that point. Let a line make an angle θ with the radius, and let q be the signed distance along it from the field point. As θ runs from 0 to π, and q takes both signs, the whole contact is covered once. The area element is |q| dq dθ, and its factor |q| cancels the 1/|q| in the point-load displacement.

A point on the line is at squared distance from the centre

r² + q² + 2rq cos θ = (q + r cos θ)² + r² sin²θ.

With t = q + r cos θ and T² = a² − r² sin²θ, the pressure along the line is (p₀/a)√(T² − t²), for t between −T and T. The integral of √(T² − t²) over this range is the area of a half-disc, πT²/2. Therefore

u₁(r) = [1/(πE₁)] (p₀/a) ∫₀^π (π/2)(a² − r² sin²θ) dθ
 = [p₀/(2aE₁)] (πa² − πr²/2)
 = πp₀(2a² − r²)/(4aE₁).

Inside the contact the dent is a parabola. The particle feels the same pressure and is displaced by the same expression with E₂ in place of E₁.

This pressure must now be matched to the sphere. Before deformation the gap between the plane and a sphere touching it is R − √(R² − r²), which is r²/(2R) to leading order; the next term is smaller by r²/(4R²). If the two bodies approach by δ, closure of the gap within the contact requires

u₁ + u₂ = δ − r²/(2R).

The left side is πp₀(2a² − r²)/(4aE*), because the inverse moduli add. Comparing the coefficients of r² gives

πp₀/(4aE*) = 1/(2R), so p₀ = 2aE*/(πR).

Comparing the constant terms gives

δ = πp₀a/(2E*) = a²/R.

The bodies must also stay apart outside the contact. For r > a, a line through the field point meets the contact if r|sin θ| < a. The angular integral then omits the range in which a² − r² sin²θ is negative. The true sum u₁ + u₂ is consequently larger than the continued parabola δ − r²/(2R), which means that the gap r²/(2R) − δ + u₁ + u₂ is positive. The pressure is compressive inside and absent outside, as a contact without adhesion demands.

The load follows by integration. With v = 1 − r²/a², so that r dr = −a² dv/2,

F = ∫₀^a 2πr p dr = πa²p₀ ∫₀¹ √v dv = (2/3)πa²p₀.

Inserting p₀ gives the familiar Hertz relation

F = 4E*a³/(3R).

It remains to say what the sphere removes. An ideal elastic contact removes nothing: the surface springs back when the sphere has passed. The Brown-Cook result needs a further rule, and the one used here is that the sphere cuts away a cap of material with the shape of the part of the dent below the plane of the contact rim. This is a closure of the model, not a consequence of elasticity.

The depth of the centre below the rim is

s = u₁(0) − u₁(a) = [πp₀/(4aE₁)](2a² − a²) = πp₀a/(4E₁).

At distance r from the centre, the surface lies s(1 − r²/a²) below the rim plane. The section through the centre, perpendicular to the sliding direction, has the area

A = ∫₋ₐ^a s(1 − y²/a²) dy = s(2a − 2a/3) = 4as/3.

Substituting s, and then using πa²p₀ = 3F/2 from the load integral,

A = πp₀a²/(3E₁) = F/(2E₁).

The radius R did not have to be eliminated at the end, since it never entered this last line. Nor did the particle's modulus. A softer particle flattens and spreads its load over a wider contact, but the dent in the surface becomes shallower in the same proportion. For a spherical particle, what counts is the load and the modulus of the surface that is dented. The factor 1/2 belongs to the spherical shape: for a conical tip the same rule gives A = 2F/(πE₁).

The result was tested by solving the contact numerically, with a true sphere instead of a parabola and with unknown ring pressures instead of the Hertz form. The half-space response was kept. Three cases were taken: a rigid particle, a particle with the surface's modulus, and one six times softer than the surface. The approach was 10⁻³, 4 × 10⁻³ and 10⁻⁴ of the sphere radius respectively, and the third sphere was twenty times larger than the others. The ratio 2E₁A/F came out as 1.002, 0.999 and 1.001, against the predicted value 1 and an allowed error of 2%, which covers the uncertainty of about one ring in the contact edge.

## From one groove to the removal rate

The symbols carried over are these. A sphere of radius R = d/2 bears a load F and touches the surface over a circle of radius a. The polished surface has Young's modulus E, Poisson's ratio ν and plane-strain modulus E₁ = E/(1 − ν²); E* is the reduced modulus of surface and particle together. The Hertz relations are F = 4E*a³/(3R) = 2πa²p₀/3 and δ = a²/R, with p₀ the peak pressure and δ the approach. The part of the dent below its rim has depth s and section

A = 4as/3 = F/(2E₁).

Let the sphere slide along x without rolling. When its centre is at x₀, the removed cap reaches a depth s[1 − (x − x₀)²/a² − y²/a²] below the rim plane. At a given place x, the greatest depth is reached when x₀ = x, and equals s(1 − y²/a²). The groove left behind therefore has the section A already found, and an additional sliding distance L adds the volume AL. This assumes that every sphere meets a locally flat surface, and that removal does not alter the elastic shape of the contact. The model itself does not keep the surface flat. Since s = a²E*/(2RE₁), a fresh groove has the curvature 2s/a² = E*/(E₁R) across the track, which is comparable to the sphere's 1/R unless the particle is much softer than the surface. The section A is thus derived for passes over flat ground. Where tracks overlap, the number in front and its independence of the particle's modulus are assumptions. Overlap is the rule rather than the exception: with n spheres per unit area sliding at speed V, the tracks cover the surface once in a time 1/(2anV), about 8 μs in the full-layer example below.

Now place the spheres in a close-packed layer. Neighbours in a row are d apart and successive rows are √3d/2 apart, so each sphere occupies the area √3d²/2. The number per unit area is

n = 2/(√3d²).

If the spheres carry the whole nominal pressure P, the balance of forces is nF = P, or

F = √3Pd²/2.

In a time dt each sphere slides a distance V dt and removes AV dt. The volume removed per unit area is the mean recession dh of the surface, hence

dh/dt = nAV = nFV/(2E₁) = PV/(2E₁),

and in terms of the ordinary elastic constants

dh/dt = PV(1 − ν²)/(2E).

This is the Brown-Cook rate with Poisson's ratio retained. Replacing 1 − ν² by 1 gives the short form PV/(2E). The rate has the form of Preston's equation, dh/dt = KPV, with K = (1 − ν²)/(2E). The formula gives a mean recession; a uniform one also requires the tracks to be spread evenly over the surface.

Close packing was used to find the load on each sphere, but it cancelled from the rate. Suppose a unit area holds spheres of various sizes with loads F₁, F₂ and so on. Each removes volume at the rate FᵢV/(2E₁), and the loads still add up to P. The sum is again PV/(2E₁). Close packing is thus not required; what is needed is that the sliding spheres carry the full load. If the liquid carries a fraction g of it, P is replaced by (1 − g)P.

The size of the contact does depend on the packing. For the full layer, inserting F and R = d/2 into the Hertz relation gives

a³ = 3FR/(4E*) = 3√3Pd³/(16E*).

The ratio a/d is therefore independent of d. So is the peak pressure p₀ = 3F/(2πa²), since both F and a² grow as d². Larger spheres in a full layer make larger grooves, with A growing as d², but there are fewer of them, with n falling as 1/d².

The closure deserves a closer look, because it fixes the factor 1/2. Suppose that the groove is measured from the original surface level instead of from the rim, across the same width 2a. Its section is then

A′ = ∫₋ₐ^a u₁(y) dy = [πp₀/(4aE₁)](4a³ − 2a³/3) = 5πp₀a²/(6E₁) = (5/2)A.

For a sphere on its own the section is thus two and a half times larger, again proportional to F/E₁ and independent of size. In the three numerical contacts described above, this ratio was 2.496, 2.503 and 2.497. In a layer the original level is no longer a usable reference, because the neighbours lower the whole surface by about 2PL/E₁ at the centre of a loaded patch of radius L. In the example below this is 3.2 pm for L = 6 μm, as much as the dent itself. Measured from the mean lowered level instead, the ratio is about 2.47 in that example. The scaling is thus more secure than the prefactor, within closures that take a fixed fraction of the local elastic dent.

A closure of another kind changes the scaling as well. If each contact stripped a layer of fixed thickness b over its width, the section would be 2ab and the rate 2nabV. In a full layer a is proportional to d(P/E*)^(1/3) and n to 1/d², so the rate would vary as P^(1/3)b/d. The fixed length b brings the particle size back, and the linear dependence on pressure is lost.

For a worked example, take silica glass polished by silica spheres, as in the planarization of oxide films. Rough typical values are E = 72 GPa, ν = 0.17, P = 20 kPa (2.90 psi), V = 1.0 m/s and d = 100 nm. The plane-strain modulus is

E₁ = 72 GPa/(1 − 0.17²) = 74.14 GPa.

Surface and particle have equal moduli, so E* = E₁/2 = 37.07 GPa. The layer holds

n = 2/[√3 (0.1 μm)²] = 115.5 spheres per μm²,

and the load on each is P/n = 0.1732 nN. The Hertz relation gives

a = [3 × 1.732 × 10⁻¹⁰ N × 5 × 10⁻⁸ m/(4 × 3.707 × 10¹⁰ Pa)]^(1/3) = 0.560 nm.

The approach is a²/R = 6.26 pm. Half of it belongs to the surface because the moduli are equal, and half of that lies below the rim, since u₁(a) = u₁(0)/2. The groove depth is thus s = 1.57 pm. Its section is

A = 1.732 × 10⁻¹⁰ N/(2 × 7.414 × 10¹⁰ Pa) = 1.168 × 10⁻²¹ m² = 1.168 × 10⁻³ nm².

Multiplication by the number of spheres and the speed gives the rate,

dh/dt = 1.155 × 10¹⁴ m⁻² × 1.168 × 10⁻²¹ m² × 1.0 m/s = 134.9 nm/s,

or 8092 nm/min. The coefficient K is 6.744 × 10⁻¹² Pa⁻¹. At fixed pressure and speed, spheres of 50, 100 and 200 nm carry 0.0433, 0.1732 and 0.6928 nN and have contact radii of 0.280, 0.560 and 1.119 nm, while the rate stays at 134.9 nm/s.

The pressure, speed and particle size are of the usual order for oxide planarization, but the calculated rate is far from typical. A rough practical figure is 200 nm/min. The ratio 200/8092 gives an efficiency η of about 0.025, so the model overestimates the rate by a factor of about 40. Writing the rate as ηPV(1 − ν²)/(2E) records this discrepancy without explaining it. The factor η collects the error of the removal rule itself, incomplete removal of the groove, rolling, load carried by the liquid or directly by the pad, and the chemistry of the surface, and this comparison cannot separate them. If η itself varies with pressure or particle size, the practical rate will not inherit the simple scaling.

The assumption most plainly broken is that of a continuous groove. In the full layer the calculated depth is about 1% of a bond length of roughly 0.16 nm. One SiO₂ unit in the glass occupies about 0.0453 nm³, so a sphere would have to slide

0.0453 nm³/(1.168 × 10⁻³ nm²) = 38.8 nm

to remove one unit according to the model, and about 1.6 μm when the efficiency is included. If the same total load rests on a hundred times fewer spheres, each section is a hundred times larger, and these distances shrink to 0.39 nm and 16 nm. The depth, which grows as F^(2/3), is then still only about a fifth of a bond length. The formula can at best describe an average over many separate removal events. It does not say how a bond breaks.

Nor does the load look sufficient for mechanical cutting. The peak pressure p₀ in the full layer is 0.264 GPa, compared with a rough hardness of 8 GPa. Real pads touch at asperities, so suppose that 1% of the nominal area is covered by packed, loaded spheres. At the same nominal pressure each sphere carries a hundred times more, 17.32 nN. Since p₀ varies as F^(1/3), it rises to 1.23 GPa, still below the hardness. The predicted rate remains 134.9 nm/s because the total load is unchanged. For smooth spheres on unsoftened glass, these numbers favour elastic contact over ploughing, and they make it plausible that removal relies on chemical weakening of the surface. That last inference is not part of the model. The margin also depends on the assumed 1%: p₀ would be 2.6 GPa at 0.1% contact and 5.7 GPa at 0.01%, provided the pad is stiff enough to stay off the surface. First yield below a Hertz contact comes at about 1.5 times the yield stress, which is about half the hardness if the hardness is three times the yield stress. The full-layer figure is moreover a continuum value for a contact that spans only about eight SiO₂ units.

Two geometric approximations are harmless here. The square of the contact radius over the sphere radius, which measures the correction to the parabolic shape, is 1.25 × 10⁻⁴. Neighbouring contacts also bend the surface. Summing their displacements F/(πE₁r) out to sixty diameters, and comparing the bending over a circle of radius d/10 with the curvature of the sphere, gives a ratio of 2.0 × 10⁻⁷ for the full layer.

The pad must not touch the surface between the spheres. An estimate treats it as a soft half-space with a plane-strain modulus E_p of roughly 100 MPa. Solving the Hertz relation for the indentation gives

δ_p = [3F/(4E_p√R)]^(2/3).

This is 0.32 nm for the full layer and 7.0 nm at 1% contact. Both are much smaller than the sphere diameter, so the pad is held off in this single-sphere estimate. With widely scattered particles, or a much softer pad, it could bridge the gaps, take part of the load and lower the rate.

Adhesion is a more serious matter. Let the attractive force per unit area across a gap h be σ(h), and let w be its integral over h, the work of adhesion. For a sphere near a plane h = r²/(2R), so r dr = R dh, and the total attraction is

F_ad = ∫₀^∞ 2πr σ dr = 2πR ∫₀^∞ σ dh = 2πRw = πwd.

If the contact is stiff, so that elastic deformation hardly changes the gap over the range of the attraction, this force simply adds to the applied load. This is the Derjaguin-Muller-Toporov (DMT) limit. To see when it applies, note that an adhesive load of order Rw produces a³ of order R²w/E*, and hence a deformation a²/R of order R^(1/3)(w/E*)^(2/3). Dividing by the range z₀ of the attraction gives the Tabor parameter,

μ = [Rw²/(E*²z₀³)]^(1/3),

which must be small. With an assumed w of 10 mJ/m² and z₀ = 0.3 nm it is 0.051.

In this limit the removal rule gives

dh/dt = (V/2E₁)(P + nπwd).

For a full layer nπwd = 2πw/(√3d). The added term does not depend on the applied pressure and falls as 1/d, so both the proportionality to P and the independence of size are lost. In the example the adhesion force is 3.14 nN, which is 18.1 times the applied load on each sphere in the full layer. There the Brown-Cook law would fail completely.

At 1% contact the load per sphere is larger, and the ratio of adhesion to load is 0.363, 0.181 and 0.091 for spheres of 50, 100 and 200 nm. In the stiff limit the predicted rate would then exceed PV/(2E₁) by about 36%, 18% and 9%. These figures are too low for the assumed attraction: the approach of a 100 nm sphere has grown by 100^(2/3), to about 0.13 nm, which is no longer negligible beside the range of 0.3 nm, and the deformation brings more of the two surfaces within reach of each other.

In an alkaline slurry both silica surfaces are negatively charged and repel each other, so an attraction of this strength need not be present. A repulsion has the opposite effect: it carries part of the load without contact, and if it is strong enough it keeps the sphere off the surface altogether. The size-independent law therefore requires more than Hertz contact and a full share of the load. Any surface force, attractive or repulsive, must also be weak compared with the load that each sphere carries. The numerical output that follows lists the main values used here.

Numbers as computed

```
TESTS
groove*2*E1/load, three contacts: 1.002 0.999 1.001
groove from original level / from rim: 2.496 2.503 2.497
swept section / (depth*radius): 1.333
counted spheres per d^2: 1.154
INPUTS (rough typical values)
Young modulus of silica: 72 GPa
Poisson ratio: 0.17
nominal pressure: 20 kPa = 2.90 psi
sliding speed: 1.0 m/s
sphere diameter: 100 nm
FULL CLOSE-PACKED LAYER
plane-strain modulus E1: 74.14 GPa
reduced modulus E*: 37.07 GPa
sphere density: 115.5 per um^2
load per sphere: 0.1732 nN
contact radius: 0.560 nm
approach of the bodies: 6.26 pm
groove depth below rim: 1.57 pm
groove section: 1.168e-03 nm^2
removal rate: 134.9 nm/s = 8092 nm/min
rate/(pressure*speed): 6.744e-12 1/Pa
SIZE: d (nm), load (nN), contact radius (nm), rate (nm/s)
  50  0.0433  0.280  134.9
  100  0.1732  0.560  134.9
  200  0.6928  1.119  134.9
COMPARISON AND NEGLECTED EFFECTS
rough practical rate: 200 nm/min
implied removal efficiency: 0.0247
bond length (rough): 0.16 nm
groove depth / bond length: 0.0098
volume per SiO2 unit: 0.0453 nm^3
sliding per SiO2 unit, model: 38.8 nm
same with efficiency: 1.57 um
(contact radius / sphere radius)^2: 1.25e-04
neighbour curvature / sphere curvature: 2.0e-07
hardness (rough): 8 GPa
peak pressure, full layer: 0.264 GPa
area fraction in real contact: 0.01
load per sphere at that fraction: 17.32 nN
peak pressure at that fraction: 1.23 GPa
removal rate at that fraction: 134.9 nm/s
work of adhesion (rough): 10 mJ/m^2
Tabor parameter (range 0.3 nm): 0.051
adhesion force: 3.14 nN
adhesion / load, full layer: 18.1
adhesion / load at 1% contact, d = 50, 100, 200 nm: 0.363 0.181 0.091
pad plane-strain modulus (rough): 100 MPa
pad indentation, full layer: 0.32 nm
pad indentation at 1% contact: 7.0 nm
```
